# Chebyshev moments needed to resolve a shallow defect level: a program that tests the result

```python
"""Chebyshev moments needed to resolve a defect level near a band edge.

Result under test: with N moments and the Jackson kernel, a sharp level at
scaled energy x = (E - centre)/a acquires the standard deviation
    sigma = pi*a*sqrt(1 - x^2)/(N + 1),
and a full width at half maximum (FWHM) of a fixed multiple of sigma.
Setting FWHM = delta gives N for a level at distance delta from the edge.
Symbols: span = spectral width, a = half-width with safety margin,
u = energy from the band edge divided by delta (level at u = -1),
s = sigma/delta, valley = lowest density on -1 <= u <= 1 over that at u = 1.
Energies are in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

span, delta, margin, gap = 25.0, 0.05, 0.02, 3.4
a = 0.5 * span * (1 + margin)


def jackson(N):
    n = np.arange(N)
    th = np.pi / (N + 1)
    return ((N - n + 1) * np.cos(n * th) + np.sin(n * th) / np.tan(th)) / (N + 1)


def chebyshev_density(mu, g, x):
    """Density per unit x from moments mu and damping factors g."""
    coef = 2 * mu * g
    coef[0] *= 0.5
    table = np.cos(np.outer(np.arccos(x), np.arange(len(mu))))
    return table @ coef / (np.pi * np.sqrt(1 - x**2))


def line_shape(z):
    """Large-N Jackson line with unit variance, free of 0/0 at |z| = 1."""
    return 0.25 * (np.sinc((z + 1) / 2) + np.sinc((z - 1) / 2))**2


# --- Jackson factors from the variational problem: largest g_1 ---
n_small = 60
val, vec = eigh_tridiagonal(np.zeros(n_small), 0.5 * np.ones(n_small - 1))
top = vec[:, -1]
auto = np.array([top[:n_small - n] @ top[n:] for n in range(n_small)])
assert np.allclose(auto, jackson(n_small), atol=1e-11)
assert abs(val[-1] - np.cos(np.pi / (n_small + 1))) < 1e-12

# --- FWHM factor and moment counts ---
half_z = brentq(lambda z: line_shape(z) / line_shape(0.0) - 0.5, 1.05, 1.5)
fwhm_factor = 2 * half_z


def moments_needed(s, x):
    return int(np.ceil(np.pi * a * np.sqrt(1 - x**2) / (s * delta) - 1))


N_head = moments_needed(1 / fwhm_factor, 0.0)

# --- Direct sums for a single sharp level at several positions ---
g_head = jackson(N_head)
order = np.arange(N_head)
th = np.pi / (N_head + 1)
width_rows = []
for x0 in (0.0, 0.47, 0.8):
    mu0 = np.cos(order * np.arccos(x0))
    M = 2 * N_head
    nodes = np.cos(np.pi * (np.arange(M) + 0.5) / M)
    dens = chebyshev_density(mu0, g_head, nodes)
    var = np.sum((nodes - x0)**2 * dens * np.sqrt(1 - nodes**2)) * np.pi / M
    exact = (N_head / (N_head + 1) * np.sin(th)**2 * (1 - 2 * x0**2)
             + 2 * x0**2 * (1 - np.cos(th)))
    sig = th * np.sqrt(1 - x0**2)
    assert abs(var / exact - 1) < 1e-6
    assert abs(np.sqrt(var) / sig - 1) < 5e-3
    xs = x0 + sig * np.linspace(-3, 3, 2401)
    line = chebyshev_density(mu0, g_head, xs)
    assert line.min() > -1e-8 * line.max()
    inside = xs[line > 0.5 * line.max()]
    fwhm = inside[-1] - inside[0]
    assert abs(fwhm / (fwhm_factor * sig) - 1) < 0.01
    width_rows.append((x0, a * np.sqrt(var), a * fwhm))
    if x0 == 0.0:
        raw = chebyshev_density(mu0, np.ones(N_head), xs)
        undershoot = raw.min() / raw.max()
        assert undershoot < -0.15

# --- Universal density of a shallow short-range level, smoothed ---
w = np.linspace(0, 7, 7001)
dw = w[1] - w[0]
u_grid = np.linspace(-1, 1, 201)


def universal_density(s, u=u_grid):
    level = 2 * line_shape((u + 1) / s) / s
    f = (2 / np.pi) * w**2 / (1 + w**2)
    kern = line_shape((u[:, None] - w[None, :]**2) / s) / s
    weights = np.full(len(w), dw)
    weights[[0, -1]] *= 0.5
    return level + kern @ (f * weights)


def valley(density):
    return density.min() / density[-1]


s_half = brentq(lambda s: valley(universal_density(s)) - 0.5, 0.1, 0.9,
                xtol=1e-5)

# --- Alternating-site chain with one defect site, full span 25 eV ---
m = gap / 2
t = 0.5 * np.sqrt((span / 2)**2 - m**2)
E_level = m - delta
A = m**2 - E_level**2
U = -np.sqrt(A * (A + 4 * t**2)) / (E_level + m)
C = np.sqrt(m / 2) / t
Z_formula = 2 * C * np.sqrt(delta)


def chain(half, strength):
    site = np.arange(-half, half + 1)
    diag = np.where(site % 2 == 0, m, -m).astype(float)
    diag[half] += strength
    return diag, t * np.ones(2 * half)


host = eigh_tridiagonal(*chain(600, 0.0), eigvals_only=True)
assert abs(host[-1] - host[0] - span) < 2e-3
full = eigh_tridiagonal(*chain(600, U), eigvals_only=True)
assert np.max(np.abs(full)) < a
ev, evec = eigh_tridiagonal(*chain(600, U), select='v',
                            select_range=(-m + 0.01, m - 0.01))
assert len(ev) == 1 and abs(ev[0] - E_level) < 1e-6
Z_diag = evec[600, 0]**2
assert abs(Z_diag / Z_formula - 1) < 0.04

x_level = E_level / a
criteria = [("sigma = delta", 1.0), ("FWHM = delta", 1 / fwhm_factor),
            ("valley = 1/2", s_half), ("sigma = delta/6", 1 / 6)]
N_max = max(moments_needed(s, x_level) for _, s in criteria) + 2
half = 2500
assert N_max // 2 + 2 < half  # recursion never reaches the chain ends
diag, off = chain(half, U)


def apply_h(v):
    out = diag * v
    out[:-1] += off * v[1:]
    out[1:] += off * v[:-1]
    return out / a


start = np.zeros(2 * half + 1)
start[half] = 1.0
prev, cur = start, apply_h(start)
mu = [1.0, cur[half]]
while len(mu) < N_max:
    mu.append(2 * (cur @ cur) - 1.0)
    prev, cur = cur, 2 * apply_h(cur) - prev
    mu.append(2 * (cur @ prev) - mu[1])
mu = np.array(mu)

rows = []
for name, s in criteria:
    N = moments_needed(s, x_level)
    energies = m + delta * u_grid
    rho = chebyshev_density(mu[:N], jackson(N), energies / a) / a
    theory = universal_density(s) * C / np.sqrt(delta)
    assert abs(valley(rho) - valley(theory)) < 0.03
    for i in (0, 200):  # at the level and at u = 1
        assert abs(rho[i] / theory[i] - 1) < 0.05
    rows.append((name, s, moments_needed(s, 0.0), N, valley(rho),
                 valley(theory)))
assert rows[0][4] > rows[1][4] > rows[2][4] > rows[3][4]

# --- Host with square-root onset: same shape for a shallow level ---
D = span / 2


def g_host(z):
    z = complex(z)
    return 2 / D**2 * (z - np.sqrt(z - D) * np.sqrt(z + D))


def onset_ratio(d):
    """Continuum density at e = d over level weight, relative to 1/(4 pi d)."""
    eb = -D - d
    strength = 1 / g_host(eb).real
    h = 1e-3 * d
    slope = (g_host(eb + h).real - g_host(eb - h).real) / (2 * h)
    weight = -1 / (strength**2 * slope)
    g0 = g_host(complex(-D + d, 1e-14))
    rho_c = -(g0 / (1 - strength * g0)).imag / np.pi
    return rho_c / weight * 4 * np.pi * d


ratio_example, ratio_shallow = onset_ratio(delta), onset_ratio(delta / 100)
assert abs(ratio_example - 1) < 0.1 and abs(ratio_shallow - 1) < 0.02

# --- Sizes of neglected effects, rough GaN-like inputs ---
mass, eps, atom_volume, mobility, temp, offset = 0.2, 9.5, 11.4, 1000.0, 300.0, 6.0
rydberg = const.value('Rydberg constant times hc in eV')
e1 = rydberg * mass / eps**2
e2 = e1 / 4
N_coulomb = int(np.ceil(fwhm_factor * np.pi * a / (delta - e2) - 1))
h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e20
decay = np.sqrt(h2m / (mass * delta))
cell = 2 * np.pi * np.sqrt(h2m / (mass * delta))
tau = mobility * 1e-4 * mass * const.m_e / const.e
life_width = const.hbar / tau / const.e
N_offset = moments_needed(1 / fwhm_factor, offset / a)

print(f"spectral span W = {span:.1f} eV, margin = {margin:.2f}, a = {a:.3f} eV")
print(f"level to edge delta = {delta:.3f} eV")
print(f"FWHM/sigma of Jackson line = {fwhm_factor:.4f}")
print(f"prefactor c in N = c*a*sqrt(1-x^2)/delta = {np.pi*fwhm_factor:.3f}")
print(f"headline N (FWHM = delta, mid-spectrum) = {N_head}")
print(f"products with H, about N/2 = {(N_head + 1)//2}")
print(f"N with level {offset:.1f} eV from mid-spectrum = {N_offset}")
print(f"undershoot/peak without kernel = {undershoot:.3f}")
print("direct sums at headline N: x, sigma (eV), grid-limited FWHM (eV)")
for x0, sg, fw in width_rows:
    print(f"  {x0:.2f}  {sg:.5f}  {fw:.5f}")
print(f"chain: gap = {gap:.2f} eV, hopping = {t:.4f} eV, defect U = {U:.4f} eV")
print(f"chain level from diagonalization = {ev[0]:.5f} eV, edge = {m:.5f} eV")
print(f"level weight on defect site: diag. {Z_diag:.4f}, formula {Z_formula:.4f}")
print(f"sigma/delta for valley = 1/2: {s_half:.4f}")
print("criterion: sigma/delta, N mid-spectrum, N chain, valley chain, universal")
for name, s, nc, nn, v1, v2 in rows:
    print(f"  {name:16s} {s:.4f} {nc:5d} {nn:5d} {v1:.3f} {v2:.3f}")
print(f"square-root onset, shape ratio at delta = {ratio_example:.4f}")
print(f"square-root onset, shape ratio at delta/100 = {ratio_shallow:.4f}")
print(f"rough inputs: mass {mass:.1f} m_e, permittivity {eps:.1f}")
print(f"rough inputs: {atom_volume:.1f} A^3 per atom, {mobility:.0f} cm2/Vs")
print(f"hydrogenic donor n=1: {e1:.4f} eV, n=2: {e2:.4f} eV below edge")
print(f"N to separate the level from an unshifted hydrogenic n=2 level = {N_coulomb}")
print(f"decay length of level wave function = {decay:.1f} angstrom")
print(f"cell edge for band spacing = delta: {cell:.0f} angstrom")
print(f"atoms in that cubic cell = {cell**3/atom_volume:.2e}")
print(f"image overlap factor exp(-L/decay length) = {np.exp(-cell/decay):.4f}")
print(f"hbar/tau with transport time tau from mobility at {temp:.0f} K = {life_width:.4f} eV")
print(f"thermal energy kT at {temp:.0f} K = {const.k*temp/const.e:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
spectral span W = 25.0 eV, margin = 0.02, a = 12.750 eV
level to edge delta = 0.050 eV
FWHM/sigma of Jackson line = 2.3779
prefactor c in N = c*a*sqrt(1-x^2)/delta = 7.470
headline N (FWHM = delta, mid-spectrum) = 1904
products with H, about N/2 = 952
N with level 6.0 eV from mid-spectrum = 1680
undershoot/peak without kernel = -0.217
direct sums at headline N: x, sigma (eV), grid-limited FWHM (eV)
  0.00  0.02102  0.04994
  0.47  0.01856  0.04408
  0.80  0.01262  0.02996
chain: gap = 3.40 eV, hopping = 6.1919 eV, defect U = -1.5138 eV
chain level from diagonalization = 1.65000 eV, edge = 1.70000 eV
level weight on defect site: diag. 0.0650, formula 0.0666
sigma/delta for valley = 1/2: 0.3907
criterion: sigma/delta, N mid-spectrum, N chain, valley chain, universal
  sigma = delta    1.0000   801   794 1.000 1.000
  FWHM = delta     0.4205  1904  1888 0.574 0.577
  valley = 1/2     0.3907  2050  2033 0.496 0.500
  sigma = delta/6  0.1667  4806  4766 0.002 0.002
square-root onset, shape ratio at delta = 0.9980
square-root onset, shape ratio at delta/100 = 1.0000
rough inputs: mass 0.2 m_e, permittivity 9.5
rough inputs: 11.4 A^3 per atom, 1000 cm2/Vs
hydrogenic donor n=1: 0.0302 eV, n=2: 0.0075 eV below edge
N to separate the level from an unshifted hydrogenic n=2 level = 2243
decay length of level wave function = 19.5 angstrom
cell edge for band spacing = delta: 123 angstrom
atoms in that cubic cell = 1.62e+05
image overlap factor exp(-L/decay length) = 0.0019
hbar/tau with transport time tau from mobility at 300 K = 0.0058 eV
thermal energy kT at 300 K = 0.0259 eV
all assertions hold
```
